# The second hyperpolarizability of hydrogen from its fourth-order Stark energy: verification in Python

```python
"""Hydrogen ground state in a static field F (atomic units, H = H0 + F z).

Result under test:
    E(F) = -1/2 - (9/4) F^2 - (3555/64) F^4 + O(F^6)
    E = E0 - alpha F^2/2 - gamma F^4/24, so alpha = 9/2, gamma = 10665/8
g1, g2 : polynomial factors of the first- and second-order wave functions,
         psi_n = g_n psi0, psi0 = exp(-r)/sqrt(pi); c = cos(theta)
E2, E4 : energy coefficients of F^2 and F^4
The level is a resonance for F > 0: E = E_real - i width/2.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, lu_factor, lu_solve
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre

# ---------- symbolic check of the hand-derived polynomials ----------
r = sp.symbols("r", positive=True)
c, k = sp.symbols("c k", real=True)
R = sp.Rational


def apply_h0_minus_e0(g):
    """(H0 - E0)(g exp(-r)) / exp(-r), from the full Laplacian."""
    f = g * sp.exp(-r)
    lap = sp.diff(r**2 * sp.diff(f, r), r) / r**2
    lap += sp.diff((1 - c**2) * sp.diff(f, c), c) / r**2
    return sp.expand(sp.simplify((-lap / 2 - f / r + f / 2) * sp.exp(r)))


def average(h):
    """Ground-state expectation value of h(r, c)."""
    radial = sp.expand(sp.integrate(sp.expand(h), (c, -1, 1)))
    return sp.expand(sp.integrate(
        sp.expand(2 * r**2 * radial) * sp.exp(-2 * r), (r, 0, sp.oo)))


for l in range(3):
    for power in range(1, 5):
        leg = sp.legendre(l, c)
        rule = power * r**(power - 1) - R(
            power * (power + 1) - l * (l + 1), 2) * r**(power - 2)
        diff = apply_h0_minus_e0(r**power * leg) - rule * leg
        assert sp.simplify(diff) == 0

for n in range(2, 8):
    numeric = quad(lambda s: 4 * s**(n + 2) * math.exp(-2 * s), 0, 60,
                   epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    formula = math.factorial(n + 2) / 2**(n + 1)
    assert abs(numeric / formula - 1) < 1e-8

z = r * c
P2 = sp.legendre(2, c)
g1 = -(r + r**2 / 2) * c
g2 = (r**4 / 24 + r**3 / 4 + 3 * r**2 / 4
      + (r**4 / 12 + 5 * r**3 / 12 + 5 * r**2 / 8) * P2)
E2 = average(z * g1)
assert E2 == R(-9, 4)
assert sp.simplify(apply_h0_minus_e0(g1) + z) == 0
assert sp.simplify(apply_h0_minus_e0(g2) + z * g1 - E2) == 0

norm11 = average(g1**2)
overlap02 = average(g2)
bracket12 = average(g1 * z * g2)
E4 = bracket12 - E2 * (norm11 + overlap02)
g2k = g2 + k                      # arbitrary admixture of psi0
E4k = average(g1 * z * g2k) - E2 * (norm11 + average(g2k))
assert sp.simplify(E4k - E4) == 0
assert (norm11, overlap02, bracket12) == (R(43, 8), R(81, 16), R(-2529, 32))
alpha, gamma = -2 * E2, -24 * E4
assert E4 == R(-3555, 64) and gamma == R(10665, 8)

# ---------- matrices in an orthonormal Laguerre basis ----------
NR, NL = 30, 15
x, w = roots_laguerre(64)
rad = x / 2
measure = w * rad**2 / 2
size = NR * NL
kin, coul, zmat = (np.zeros((size, size)) for _ in range(3))
previous = None
for l in range(NL):
    val, slope = np.zeros((NR, x.size)), np.zeros((NR, x.size))
    for n in range(NR):
        norm = math.sqrt(8) * math.exp(
            0.5 * (gammaln(n + 1) - gammaln(n + 2 * l + 3)))
        lag = eval_genlaguerre(n, 2 * l + 2, x)
        dlag = -eval_genlaguerre(n - 1, 2 * l + 3, x) if n else 0 * x
        val[n] = norm * x**l * lag
        slope[n] = 2 * (l * val[n] / x + norm * x**l * dlag - val[n] / 2)
    assert np.max(abs((val * measure) @ val.T - np.eye(NR))) < 1e-8
    b = slice(l * NR, (l + 1) * NR)
    kin[b, b] = 0.5 * ((slope * measure) @ slope.T
                       + l * (l + 1) * (val * measure / rad**2) @ val.T)
    coul[b, b] = -(val * measure / rad) @ val.T
    if l:
        a = slice((l - 1) * NR, l * NR)
        ang = l / math.sqrt((2 * l - 1) * (2 * l + 1))
        zmat[a, b] = ang * (previous * measure * rad) @ val.T
        zmat[b, a] = zmat[a, b].T
    previous = val


def perturbation_energies(mass, order):
    """Rayleigh-Schroedinger energies of the ground state, by matrices."""
    h0 = kin / mass + coul
    h0 = (h0 + h0.T) / 2
    e, v = eigh(h0, subset_by_index=[0, 0])
    ground = v[:, 0]
    lu = lu_factor(h0 - e[0] * np.eye(size) + np.outer(ground, ground))
    psi, en = [ground], [e[0]]
    for n in range(1, order + 1):
        en.append(ground @ zmat @ psi[n - 1])
        rhs = -zmat @ psi[n - 1]
        for j in range(1, n + 1):
            rhs = rhs + en[j] * psi[n - j]
        rhs = rhs - ground * (ground @ rhs)
        psi.append(lu_solve(lu, rhs))
    return np.array(en)


series = perturbation_energies(1.0, 12)
assert abs(series[0] + 0.5) < 1e-9
assert abs(series[1]) < 1e-8 and abs(series[3]) < 1e-6
assert abs(series[2] / float(E2) - 1) < 1e-8
assert abs(series[4] / float(E4) - 1) < 1e-7
E6 = series[6]
ratios = [series[n + 2] / series[n] for n in range(2, 12, 2)]
assert all(q2 > q1 > 0 for q1, q2 in zip(ratios, ratios[1:]))

# mass scaling: alpha as mass^-3, gamma as mass^-7
light = perturbation_energies(0.9, 4)
assert abs(light[2] / series[2] * 0.9**3 - 1) < 1e-6
assert abs(light[4] / series[4] * 0.9**7 - 1) < 1e-6


# ---------- resonance energy at finite field, by complex scaling ----------
def resonance(field, angle=0.4):
    """Complex energy and induced dipole (-<z>) with r -> r exp(i angle)."""
    rot = np.exp(1j * angle)
    h = kin / rot**2 + coul / rot + field * rot * zmat
    lu = lu_factor(h + 0.501 * np.eye(size))
    v = np.zeros(size, complex)
    v[0] = 1
    for _ in range(16):
        v = lu_solve(lu, v)
        v = v / np.sqrt(v @ v)
    return v @ h @ v, -(v @ (rot * zmat @ v)).real


fields = np.array([0.004, 0.008, 0.012, 0.016])
e_zero = resonance(0.0)[0].real
shifts = np.array([resonance(f)[0].real - e_zero for f in fields])
powers = np.array([[f**(2 * j) for j in range(4)] for f in fields])
coeff = np.linalg.solve(powers, shifts / fields**2)
alpha_fd, gamma_fd = -2 * coeff[0], -24 * coeff[1]
assert abs(alpha_fd / float(alpha) - 1) < 1e-6
# limit set by the omitted tenth-order term and by rounding
assert abs(gamma_fd / float(gamma) - 1) < 3e-4

# ---------- worked example: 100 MV/cm ----------
field_MVcm = 100.0
pc = const.physical_constants
au_field = pc["atomic unit of electric field"][0] / 1e8      # MV/cm
meV = pc["Hartree energy in eV"][0] * 1e3
F = field_MVcm / au_field
quadratic = float(E2) * F**2
quartic = float(E4) * F**4
sixth = E6 * F**6
e_res, dip_res = resonance(F)
remainder = e_res.real - (-0.5 + quadratic + quartic)
assert 1.0 < remainder / sixth < 1.15
dip_lin = float(alpha) * F
dip_cub = float(gamma) * F**3 / 6
dip_next = -6 * E6 * F**5
assert 1.0 < (dip_res - dip_lin - dip_cub) / dip_next < 1.2

width_ceiling = max(2 * abs(resonance(F, t)[0].imag) for t in (0.4, 0.45, 0.5))
assert width_ceiling < 1e-9
width_double = -2 * resonance(2 * F, 0.4)[0].imag
width_other = -2 * resonance(2 * F, 0.5)[0].imag
assert width_double > 0 and abs(width_other / width_double - 1) < 1e-2
lifetime_ns = pc["atomic unit of time"][0] / width_double * 1e9

mass_ratio = const.m_e / const.m_p
mass_alpha = (1 + mass_ratio)**3 - 1
mass_gamma = (1 + mass_ratio)**7 - 1
bohr = pc["Bohr radius"][0]
e_esu = const.e * const.c * 10
gamma_esu = float(gamma) * (bohr * 100)**7 / e_esu**2
alpha_A3 = float(alpha) * (bohr * 1e10)**3

print("E2 =", E2, "a.u.")
print("<psi1|psi1> =", norm11, "a.u.")
print("<psi0|psi2> =", overlap02, "a.u.")
print("<psi1|z|psi2> =", bracket12, "a.u.")
print("E4 =", E4, "a.u. =", float(E4), "a.u.")
print("alpha =", alpha, "a.u.")
print("gamma =", gamma, "a.u. =", float(gamma), "a.u.")
print(f"alpha = {alpha_A3:.4f} cubic angstrom")
print(f"gamma = {gamma_esu:.4e} esu (cm^7/esu^2)")
print(f"E2 from matrix perturbation theory = {series[2]:.8f} a.u.")
print(f"E4 from matrix perturbation theory = {series[4]:.6f} a.u.")
print(f"E6 from matrix perturbation theory = {E6:.3f} a.u.")
print("ratios E4/E2, E6/E4, ..., E12/E10 =",
      ", ".join(f"{q:.1f}" for q in ratios), "a.u.")
print(f"alpha from finite-field resonance energies = {alpha_fd:.6f} a.u.")
print(f"gamma from finite-field resonance energies = {gamma_fd:.2f} a.u.")
print(f"example field = {field_MVcm:.0f} MV/cm")
print(f"atomic unit of field = {au_field:.2f} MV/cm")
print(f"example field F = {F:.6f} a.u.")
print(f"quadratic shift = {quadratic * meV:.4f} meV")
print(f"quartic shift = {quartic * meV:.4f} meV")
print(f"quartic/quadratic shift = {100 * quartic / quadratic:.3f} percent")
print(f"sixth-order shift = {sixth * meV:.5f} meV")
print(f"whole remainder after F^4 = {remainder * meV:.5f} meV")
print(f"linear dipole alpha F = {dip_lin:.6f} e a0")
print(f"cubic dipole gamma F^3/6 = {dip_cub:.6f} e a0")
print(f"cubic/linear dipole = {100 * dip_cub / dip_lin:.3f} percent")
print(f"dipole from resonance wave function = {dip_res:.6f} e a0")
print(f"resonance width at F = {width_ceiling * meV:.1e} meV")
print(f"width at 2F (200 MV/cm) = {width_double * meV:.4f} meV")
print(f"lifetime at 2F (200 MV/cm) = {lifetime_ns:.2e} ns")
print(f"proton-mass correction to alpha = {100 * mass_alpha:.3f} percent")
print(f"proton-mass correction to gamma = {100 * mass_gamma:.3f} percent")
print(f"proton-mass change of quadratic shift = "
      f"{mass_alpha * quadratic * meV:.4f} meV")
print(f"that change / quartic shift = "
      f"{100 * mass_alpha * quadratic / quartic:.1f} percent")
print(f"relativistic scale (fine-structure constant)^2 = "
      f"{const.fine_structure**2:.2e}")
print(f"that scale times quadratic shift = "
      f"{const.fine_structure**2 * quadratic * meV:.5f} meV")
print("ALL CHECKS PASSED")
```

It prints:

```
E2 = -9/4 a.u.
<psi1|psi1> = 43/8 a.u.
<psi0|psi2> = 81/16 a.u.
<psi1|z|psi2> = -2529/32 a.u.
E4 = -3555/64 a.u. = -55.546875 a.u.
alpha = 9/2 a.u.
gamma = 10665/8 a.u. = 1333.125 a.u.
alpha = 0.6668 cubic angstrom
gamma = 6.7145e-37 esu (cm^7/esu^2)
E2 from matrix perturbation theory = -2.25000000 a.u.
E4 from matrix perturbation theory = -55.546875 a.u.
E6 from matrix perturbation theory = -4907.771 a.u.
ratios E4/E2, E6/E4, ..., E12/E10 = 24.7, 88.4, 161.8, 244.9, 340.6 a.u.
alpha from finite-field resonance energies = 4.500000 a.u.
gamma from finite-field resonance energies = 1333.14 a.u.
example field = 100 MV/cm
atomic unit of field = 5142.21 MV/cm
example field F = 0.019447 a.u.
quadratic shift = -23.1544 meV
quartic shift = -0.2162 meV
quartic/quadratic shift = 0.934 percent
sixth-order shift = -0.00722 meV
whole remainder after F^4 = -0.00771 meV
linear dipole alpha F = 0.087511 e a0
cubic dipole gamma F^3/6 = 0.001634 e a0
cubic/linear dipole = 1.867 percent
dipole from resonance wave function = 0.089235 e a0
resonance width at F = 6.0e-09 meV
width at 2F (200 MV/cm) = 0.0687 meV
lifetime at 2F (200 MV/cm) = 9.58e-03 ns
proton-mass correction to alpha = 0.163 percent
proton-mass correction to gamma = 0.382 percent
proton-mass change of quadratic shift = -0.0379 meV
that change / quartic shift = 17.5 percent
relativistic scale (fine-structure constant)^2 = 5.33e-05
that scale times quadratic shift = -0.00123 meV
ALL CHECKS PASSED
```
